NOISE OF A SILICA RAMAN AMPLIFIER AT ZERO TEMPERATURE

PROBLEM

A silica fibre carries a strong pump and a weak signal at the Stokes frequency. The pump is classical and undepleted, the fibre is lossless, and the phonon modes that take part are in their ground states (T → 0). The coherent signal power P_s grows as dP_s/dz = g P P_s, where P is the pump power.

Data:
g = 0.6 W⁻¹ km⁻¹ (assumed gain coefficient of the model fibre)
P = 0.9 W (pump power)
ℓ = 6 km (fibre length)
λ = 1550 nm (vacuum wavelength of the signal)
N = 100 (mean photon number of the coherent input, per mode)
B = 10 GHz (optical bandwidth at the output, one polarisation)

Find (a) the power gain G; (b) the least noise that a phase-insensitive amplifier of this gain adds, referred to the input, and whether the Raman fibre reaches it; (c) the noise figure and the output signal-to-noise ratio; (d) the spontaneous power in B with no input; (e) the signal-to-noise ratio behind an ideal phase-sensitive amplifier with quadrature power gains G and 1/G.

SOLUTION, AS COMMENTS ON THE LINES OF THE PROOF

1. "A coherent state carries half a quantum of noise."
Write a = X₁ + iX₂ for the input mode, with [a, a†] = 1, and Δa = a − ⟨a⟩. Noise in quanta means the symmetrised quantity

S(a) = ½⟨Δa Δa† + Δa† Δa⟩ = Var X₁ + Var X₂.

In a coherent state Δa gives zero, so ⟨Δa Δa†⟩ = 1 and S(a) = ½. Since ⟨Δa²⟩ = 0 as well, the two quadratures share this equally: Var X₁ = Var X₂ = ¼.

2. "The commutator demands a noise operator."
A phase-insensitive amplifier has the output b = √G a + L†, with G ≥ 1. The operator L belongs to the internal modes, so it commutes with a and a†. Hence

[b, b†] = G[a, a†] + [L†, L] = G − [L, L†].

The output is again a bosonic mode, so the left side is 1 and

[L, L†] = G − 1.

For G > 1, L = 0 would violate this.

3. "Therefore noise is added."
A commutator is not yet a variance. The missing step is to reorder the symmetrised product:

S(L) = ½⟨ΔL ΔL† + ΔL† ΔL⟩ = ½(G − 1) + ⟨ΔL† ΔL⟩.

The last term is the mean of a squared norm and cannot be negative. So S(L) ≥ (G − 1)/2, with equality when ΔL annihilates the internal state.

4. "Referred to the input."
Let the internal modes be uncorrelated with the signal. Then the variances add:

S(b) = G S(a) + S(L) = G[S(a) + A], with A = S(L)/G.

A is the noise which, placed at the input of a noiseless multiplier, gives the same output noise. Comment 3 yields

A ≥ ½(1 − 1/G).

5. "Hence F ≥ 2 − 1/G."
Here the signal-to-noise ratio is SNR = ⟨X₁⟩²/Var X₁, with the signal in X₁, and F = SNR_in/SNR_out. Take ⟨L⟩ = 0. Phase-insensitive noise also has ⟨L²⟩ = 0, so each output quadrature receives S(L)/2. For a coherent input

⟨X₁⟩² → G⟨X₁⟩², Var X₁ → G/4 + S(L)/2,

F = [G/4 + S(L)/2]/(G/4) = 1 + (2/G) S(L) ≥ 2 − 1/G.

6. "The Raman amplifier reaches the bound."
This needs a model of L. Cut the fibre into n slices, each with its own phonon mode c. Stokes scattering creates a signal photon and a phonon together. On resonance, in the rotating frame and with the pump phase absorbed in c, the slice Hamiltonian is

H = iħκ(a†c† − ac), so da/dt = κc† and dc†/dt = κa.

After a time t the signal operator is a cosh κt + c† sinh κt. The phonon enters as a creation operator, which is where the dagger on L comes from. Set sinh² κt = x = gPℓ/n. The slice then has power gain 1 + x, as the growth law requires to first order in x. Chaining the slices gives

b = (1 + x)^(n/2) a + Σₖ √x (1 + x)^((n−k)/2) cₖ†, k = 1 … n.

The sum is L†. Its commutator is a geometric series:

[L, L†] = x Σₖ (1 + x)^(n−k) = (1 + x)ⁿ − 1 = G − 1.

The ground state of the phonons is annihilated by every cₖ, hence by L. Equality therefore holds in comments 3, 4 and 5. For n → ∞ the gain becomes G = exp(gPℓ).

7. Numbers for (a), (b) and (c).
The exponent is

gPℓ = (0.6 W⁻¹ km⁻¹)(0.9 W)(6 km) = 3.24,

so G = 25.5, or 14.1 dB.

The least added noise is A = ½(1 − 1/G) = 0.480 quanta, and the model fibre adds this amount. With the photon energy hc/λ = 1.28 × 10⁻¹⁹ J, it corresponds to A hc/λ = 6.16 × 10⁻²⁰ J per mode at the input.

The noise figure is F = 2 − 1/G = 1.96, or 2.92 dB. The input has ⟨X₁⟩² = N, so

SNR_in = N/(¼) = 4N = 400,
SNR_out = 4N/F = 204.

8. "With no input, G − 1 photons emerge."
This count seems to disagree with the symmetrised noise. A photon counter registers ⟨b†b⟩, which for a vacuum input and phonons in their ground states is

⟨b†b⟩ = ⟨L L†⟩ = G − 1.

The symmetrised output noise is G/2 + (G − 1)/2 = (G − 1) + ½. The two differ by the half quantum of the output vacuum, which a counter does not register.

For (d), a band B in one polarisation passes B modes per second. Take the gain and the photon energy as constant across it:

P_sp = (G − 1)(hc/λ)B = (24.5)(1.28 × 10⁻¹⁹ J)(1.00 × 10¹⁰ s⁻¹) = 31.4 nW.

9. "A phase-sensitive amplifier need add no noise."
Comment 2 assumed an output that contains a but not a†. Drop that assumption and take

b = u a + v a†, u = ½(√G + 1/√G), v = ½(√G − 1/√G).

Now [b, b†] = u² − v² = 1 without any L. Because u + v = √G and u − v = 1/√G,

X₁ → √G X₁, X₂ → X₂/√G.

Signal power and variance scale by the same factor in each quadrature, so F = 1. For (e), with the signal in X₁,

SNR_out = GN/(G/4) = 4N = 400.

ANSWERS

(a) G = 25.5.
(b) A = 0.480 quanta at the input, reached by the model Raman fibre.
(c) F = 1.96; SNR falls from 400 to 204.
(d) P_sp = 31.4 nW.
(e) SNR stays at 400.